# The Fröhlich length in GaN and its first band correction

## Result

A slow conduction electron in a polar crystal draws lattice charge towards itself. For weak coupling and a parabolic band, the density of that charge falls with distance $r$ as $e^{-r/\ell}/r$, where

$$\ell=\sqrt{\frac{\hbar^2}{2mE}} .$$

Here $m$ is the band mass and $E$ the energy of a longitudinal optical phonon. With $m=0.20$ electron masses and $E=92$ meV, rough values for GaN, $\ell\approx1.4$ nm. In a two-band model with gap $E_g$, the first correction to the decay length is

$$\ell_1\simeq\ell\left(1+\frac{E}{2E_g}\right),$$

an increase of about 1.4 % for GaN values, or about 0.9 % if the free-electron kinetic term, neglected in this formula, is kept. This is the band's contribution alone. Terms of higher order in the phonon coupling, left out here, can be at least as large, so it should not be read as a refined value for GaN.

The model has one electron at rest, a continuous lattice, a single phonon energy, zero temperature and no applied field. Some definitions omit the 2 under the root, which makes the length larger by $\sqrt2$.

## The estimate

An electron at rest can emit a phonon of wave vector $\mathbf q$ virtually. It then recoils with wave vector $-\mathbf q$, so the intermediate state costs

$$E+\frac{\hbar^2q^2}{2m}=E(1+q^2\ell^2).$$

For $q\ll1/\ell$ the phonon energy dominates and the lattice responds as it would to a fixed charge. For $q\gg1/\ell$ recoil dominates and suppresses the response. The costs are equal at $q=1/\ell$. For GaN,

$$\frac{\hbar^2}{2m}=0.1905\ \text{eV nm}^2,\qquad
\ell^2=\frac{0.1905}{0.092}=2.071\ \text{nm}^2,\qquad \ell=1.439\ \text{nm}.$$

In Rydberg atomic units, $\hbar=1$ and the free-electron mass is $1/2$. With $m$ counted in free-electron masses, the formula becomes $\ell=1/\sqrt{mE}$, which gives 27.2 bohr.

## Strength of the coupling

Let $b_{\mathbf q}$ remove a phonon. The potential energy of an electron at $\mathbf x$ due to the lattice is

$$\phi(\mathbf x)=\sum_{\mathbf q}\left(V_{\mathbf q}e^{i\mathbf q\cdot\mathbf x}b_{\mathbf q}+\text{h.c.}\right).$$

To find $V_{\mathbf q}$, hold the electron's charge fixed with normalized density $f(\mathbf x)$, and let $f_{\mathbf q}=\int f e^{i\mathbf q\cdot\mathbf x}d^3x$. Completing the square for each mode gives

$$Eb^\dagger b+Vfb+V^*f^*b^\dagger
=E\left(b^\dagger+\frac{Vf}{E}\right)\left(b+\frac{V^*f^*}{E}\right)-\frac{|V|^2|f|^2}{E}.$$

The lattice therefore releases the energy $\sum_{\mathbf q}|V_{\mathbf q}|^2|f_{\mathbf q}|^2/E$.

Electrostatics gives the same energy. With the ions frozen, the relative permittivity is $\epsilon_\infty$; after they relax it is $\epsilon_s$. The field energy is $\int D^2d^3x/(2\epsilon_0\epsilon)$, and $D$ is fixed by the electron's charge. The release is thus

$$\frac{K}{2\epsilon_0}\int D^2d^3x,\qquad K=\frac1{\epsilon_\infty}-\frac1{\epsilon_s}.$$

Gauss's law gives $|D_{\mathbf q}|=e|f_{\mathbf q}|/q$. In a crystal of volume $\Omega$, Parseval's theorem gives $\int D^2d^3x=\Omega^{-1}\sum_{\mathbf q}e^2|f_{\mathbf q}|^2/q^2$. Comparing the two sums mode by mode, with $A=e^2/(4\pi\epsilon_0)$,

$$|V_{\mathbf q}|^2=\frac{2\pi AKE}{\Omega q^2}.$$

## Leading order: energy and phonon number

Perturbation theory gives the amplitude of the state with one phonon $\mathbf q$:

$$c_{\mathbf q}=-\frac{V_{\mathbf q}^*}{E(1+q^2\ell^2)}.$$

The minus sign comes from an intermediate state lying above the initial one. The energy shift is $\Delta=\sum_{\mathbf q}V_{\mathbf q}c_{\mathbf q}$. Replacing the sum by $\Omega\int4\pi q^2dq/(2\pi)^3$ cancels the $q^2$ in the coupling:

$$\Delta=-\frac{AK}{\pi}\int_0^\infty\frac{dq}{1+q^2\ell^2}
=-\frac{AK}{2\ell}=-\alpha E,\qquad \alpha=\frac{AK}{2\ell E}.$$

The mean phonon number, with $q\ell=\tan\theta$, is

$$\sum_{\mathbf q}|c_{\mathbf q}|^2=\frac{AK}{\pi E\ell}\int_0^{\pi/2}\cos^2\theta\,d\theta
=\frac{AK}{4\ell E}=\frac{\alpha}{2}.$$

The approximation needs this number to be small. For GaN take $\epsilon_\infty=5.4$ and $\epsilon_s=9.0$, both rough. Then $K=0.0741$, and with $A=1.440$ eV nm,

$$\alpha=\frac{1.440\times0.0741}{2\times1.439\times0.092}\approx0.40 .$$

The phonon number is about 0.20 and the shift about $-37$ meV. These values depend on the permittivities chosen. GaN's static permittivity depends on direction, and the Lyddane–Sachs–Teller relation with typical optical phonon frequencies gives $\epsilon_s$ of about 9.4 to 10.3, hence $\alpha$ of about 0.43 to 0.48 and a shift of $-40$ to $-44$ meV. The length $\ell$ does not depend on them. Weak coupling is a reasonable first description, although terms of higher order in $\alpha$ are left out.

## Leading order: shape of the cloud

Now evaluate $\phi$ at a displacement $\mathbf r$ from the electron. To lowest order, its expectation value connects the zero-phonon and one-phonon parts of the state:

$$U(r)=\sum_{\mathbf q}\left(V_{\mathbf q}c_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+\text{c.c.}\right).$$

Averaging over directions replaces $e^{i\mathbf q\cdot\mathbf r}$ by $\sin(qr)/(qr)$, so

$$U(r)=-\frac{2AK}{\pi r}J(r),\qquad
J(r)=\int_0^\infty\frac{\sin(qr)}{q(1+q^2\ell^2)}dq .$$

To find $J$, start from $\int_0^\infty e^{-r/\ell}\cos(qr)\,dr=\ell/(1+q^2\ell^2)$. The inverse cosine transform gives

$$J'(r)=\int_0^\infty\frac{\cos(qr)}{1+q^2\ell^2}dq=\frac{\pi}{2\ell}e^{-r/\ell}.$$

Since $J(0)=0$, integration gives $J=(\pi/2)(1-e^{-r/\ell})$, and

$$U(r)=-\frac{AK}{r}\left(1-e^{-r/\ell}\right).$$

The electron has charge $-e$, so the electrostatic potential is $\Phi=-U/e$. For a radial function, $\nabla^2\Phi=(r\Phi)''/r$. Poisson's equation, $\rho=-\epsilon_0\nabla^2\Phi$, then gives

$$\rho(r)=\frac{eK}{4\pi\ell^2r}e^{-r/\ell}.$$

This is the effective charge that would produce the lattice potential in vacuum. It is positive, as it should be around an electron, and its total is $eK$. The fraction within $r$ is

$$\int_0^r\frac{r'}{\ell^2}e^{-r'/\ell}dr'
=1-\left(1+\frac r\ell\right)e^{-r/\ell}.$$

At $r=\ell$ this is 26 %. Half the charge lies within 2.4 nm, found by solving for a fraction of one half. The mean radius is $\int_0^\infty r^2e^{-r/\ell}dr/\ell^2=2\ell\approx2.9$ nm. Thus $\ell$ is a decay length, and most of the cloud lies outside it.

Two limits show what the length does. Far away, $r\gg\ell$, the potential approaches $-AK/r$, that of a fixed charge; the relative correction is $-e^{-r/\ell}$. Close in, expanding the exponential gives

$$U(r)=-\frac{AK}{\ell}\left(1-\frac{r}{2\ell}+\cdots\right).$$

Recoil has removed the Coulomb divergence. At the centre, $U(0)=-2\alpha E\approx-74$ meV. Half of this gain pays for the phonons and the recoil, which leaves the shift $-\alpha E$.

## First correction from the band

A real band is not parabolic at all energies. Take a conduction band edge at zero, a valence band edge at $-E_g$, and a coupling $M$ between them proportional to $q$. Neglect the free-electron kinetic term. The conduction energy $\varepsilon$ is the upper eigenvalue of

$$\begin{pmatrix}0&M\\M&-E_g\end{pmatrix},\qquad
\varepsilon(\varepsilon+E_g)=M^2 .$$

For small $q$, $\varepsilon\simeq M^2/E_g$ must equal $\hbar^2q^2/(2m)$. Hence $M^2=E_gTq^2$, with $T=\hbar^2/(2m)=E\ell^2$, and

$$\varepsilon(\varepsilon+E_g)=E_gTq^2 .$$

The electron's band state also changes with $q$. The second row of the eigenvalue equation gives the valence component as $M/(\varepsilon+E_g)$ times the conduction component. The squared overlap with the state at $q=0$ is therefore

$$w=\frac1{1+M^2/(\varepsilon+E_g)^2}
=\frac{\varepsilon+E_g}{2\varepsilon+E_g}.$$

Keep conduction states as intermediate states and leave out processes involving the filled valence band. Replacing the recoil energy by $\varepsilon(q)$ and including $w$, the potential becomes

$$rU(r)=-\frac{AKE}{\pi}\,\mathrm{Im}\;\mathrm{P}\!\!\int_{-\infty}^{\infty}
\frac{w(q)e^{iqr}}{q[E+\varepsilon(q)]}dq ,$$

where P denotes the principal value. The integral runs over both signs of $q$ because the original integrand is even.

Close the contour in the upper half-plane. The pole at $q=0$ lies on the path and contributes $\pi i/E$, because $w(0)=1$. Another pole lies at $q=i\kappa$, where $\varepsilon=-E$. Substitution in the band equation gives

$$-E(E_g-E)=-E_gT\kappa^2,\qquad
\kappa^2=\frac{1-\eta}{\ell^2},\qquad \eta=\frac{E}{E_g}.$$

To find its residue, differentiate the band equation: $(2\varepsilon+E_g)\varepsilon'=2E_gTq$. Multiplying by $q$ and using the band equation again,

$$q\varepsilon'=\frac{2\varepsilon(\varepsilon+E_g)}{2\varepsilon+E_g},
\qquad \frac{w}{q\varepsilon'}=\frac1{2\varepsilon}=-\frac1{2E}.$$

This pole contributes $2\pi i\times(-1/2E)e^{-\kappa r}=-(\pi i/E)e^{-\kappa r}$.

There is also a branch cut, since $\varepsilon=-E_g/2+\sqrt{E_g^2/4+E_gTq^2}$. It starts at $q=i/(2\ell\sqrt\eta)$. For small $\eta$ this is farther from the real axis than the pole, so its contribution decays faster. At large distance,

$$U(r)\simeq-\frac{AK}{r}\left(1-e^{-\kappa r}\right),\qquad
\ell_1=\frac1\kappa=\frac{\ell}{\sqrt{1-\eta}}
=\ell\left(1+\frac\eta2+\cdots\right).$$

For a gap of 3.4 eV, $\eta=0.092/3.4=0.027$. Taken alone, the band correction raises the decay length from 1.439 to about 1.46 nm. The cut begins at $q\approx3.0\,i/\ell$, so the separation of the two decays is clear. The neglected free-electron term matters for the size of the correction: keeping it in both bands multiplies the first-order term by $(1-m/m_e)^2=0.64$, where $m_e$ is the free-electron mass, and the rise is then about 0.9 %.

The crossover definition moves the other way. Setting the real recoil energy $\varepsilon$ equal to $E$ gives $Tq^2=E(1+\eta)$, so

$$\frac1q=\frac{\ell}{\sqrt{1+\eta}}\simeq\ell\left(1-\frac\eta2\right)\approx1.42\ \text{nm}.$$

The flattened band lowers the recoil energy at $q=1/\ell$ from 92 to 89.6 meV, so a larger $q$ is needed to reach $E$. The two definitions agree in the parabolic limit and separate at first order in $\eta$. Both still round to about 1.4 or 1.5 nm.

## Is the electron self-trapped?

The cloud can move with the electron, so its finite size does not imply trapping. For comparison, put the electron in a fixed Gaussian orbit, $\psi\propto e^{-r^2/(2s^2)}$, with a static lattice distortion. Each Cartesian direction has $\langle p_x^2\rangle=\hbar^2/(2s^2)$, so the kinetic energy is $3\hbar^2/(4ms^2)=3E\ell^2/(2s^2)$.

The density has $f_{\mathbf q}=e^{-q^2s^2/4}$. The energy released by the lattice is

$$\frac{AK}{\pi}\int_0^\infty e^{-q^2s^2/2}dq
=\frac{AK}{\sqrt{2\pi}\,s}
=\sqrt{\frac2\pi}\frac{\alpha E\ell}{s}.$$

The total energy is therefore

$$W(s)=\frac{3E\ell^2}{2s^2}-\sqrt{\frac2\pi}\frac{\alpha E\ell}{s}.$$

Setting $dW/ds=0$ gives

$$s=3\sqrt{\frac\pi2}\frac\ell\alpha,\qquad
W_{\min}=-\frac{\alpha^2E}{3\pi}.$$

For GaN, $s\approx13$ nm and $W_{\min}\approx-1.6$ meV, compared with $-37$ meV for the mobile electron at second order. This estimate gives no sign of electron self-trapping. It does not address holes, defects or short-range lattice coupling.

## Where the estimate stands in a device

The inputs are typical in size for a GaN power or radio-frequency transistor. A mass between 0.18 and 0.22, at fixed phonon energy, moves $\ell$ between 1.52 and 1.37 nm, more than the band correction does. The operating conditions matter more, because they can invalidate the picture of a lone electron at rest:

- **Field.** One phonon energy is dropped over $\ell$ at $E/(e\ell)=0.64$ MV/cm. At a rough peak field of 3 MV/cm the drop is 432 meV, so the undisturbed cloud is not a valid description there. A field below 0.64 MV/cm does not ensure a slow electron: at 0.1 MV/cm, one that starts at rest and is not scattered gains the energy $E$ within 9.2 nm.
- **Channel density.** For $10^{13}$ electrons per cm² in one spin-degenerate subband, $n=k_F^2/(2\pi)$. The Fermi energy is $E_F=2\pi Tn\approx120$ meV, above the phonon energy. If a second subband also fills, as it can in a weakly confined channel, $E_F$ is lower. With density of states $n/E_F$, the static screening wave number is $q_s=2\pi An/(\epsilon_sE_F)=0.84$ nm⁻¹. The total static potential of a sheet charge at $q=1/\ell$ is then reduced by $1+q_s\ell\approx2.2$. The lattice's part of it falls by more, because screening adds the same term to $\epsilon_\infty$ and $\epsilon_s$ and so brings their reciprocals closer together. This static estimate treats the channel as infinitely thin and omits the time dependence of screening. A thickness comparable with $\ell$ makes the reduction weaker.
- **Confinement.** The same sheet charge gives an interface field $en/(\epsilon_0\epsilon_s)\approx2.0$ MV/cm. With a hard wall and this field held uniform, a finite-difference solution puts the electron on average 1.5 nm from the interface, comparable with $\ell$. In a real channel two effects pull in opposite directions. The electrons' own charge weakens the field away from the interface and moves them out, to about 2 nm for the lowest subband if the wall stays hard. A finite barrier of 0.35 to 0.5 eV lets them penetrate it and moves the lowest subband in, to about 1.1 to 1.3 nm. The figure 1.5 nm is therefore a scale and not a bound. In either case the bulk cloud is a poor guide to the shape.
- **Temperature.** At 450 K the phonon occupation $1/(e^{E/k_BT}-1)$ is 0.10, and the thermal energy $3k_BT/2$ of a nondegenerate bulk electron is 58 meV. Such an electron is not slow on the scale of $E$. For an electron of kinetic energy $E_k<E$ and wave vector $\mathbf k$, the denominator becomes $T[(\mathbf q-\mathbf k)^2+1/\ell^2-k^2]$, so the envelope of the cloud decays over $\ell/\sqrt{1-E_k/E}$. Even at 300 K, where $E_k=39$ meV, this is about 1.9 nm.

The crystal's discreteness limits the phonon wave vectors, which the continuum model does not. Rough lattice constants $a=0.32$ nm and $c=0.52$ nm give a cell volume $\sqrt3a^2c/2$. A sphere with the volume of the Brillouin zone has radius $Q=10.9$ nm⁻¹. In the parabolic model with $Q\ell\gg1$, waves beyond it supply a fraction $2/(\pi Q\ell)\approx4$ % of the energy shift. The real band is far from parabolic at such wave vectors, so this figure describes the model and is not a correction for GaN.

The value 1.4 nm is thus a sound length scale for an isolated electron in bulk GaN whose kinetic energy is small compared with $E$; at room temperature this holds only roughly. In a dense channel or near the peak field, that isolated-electron description breaks down. It can also fail at much lower fields, once the field has heated the electrons, so $\ell$ alone does not tell where it holds.

Most of the numerical values quoted here were computed with short programs.
